# Lindhard Singularities and RPA Spin Instabilities in One to Three Dimensions

## Problem

Free electrons of mass \(m\) in \(d=1,2,3\) dimensions have energy \(\varepsilon_{\mathbf k}=\hbar^2k^2/2m\) and Fermi wavevector \(k_F\). Opposite spins repel through the contact energy \(U\int n_\uparrow n_\downarrow\,d^dr\), with \(U>0\) in J m\(^d\). The static Lindhard function, per spin and per volume, is defined with a positive sign:

\[
F_d(q)=\int\!\frac{d^dk}{(2\pi)^d}\,\frac{f_{\mathbf k}-f_{\mathbf k+\mathbf q}}{\varepsilon_{\mathbf k+\mathbf q}-\varepsilon_{\mathbf k}},
\]

where \(f\) is the Fermi function.

(a) Evaluate \(F_d(q)\) at \(T=0\). (b) Classify its singularity at \(q=2k_F\). (c) In the random-phase approximation (RPA), find the wavevector at which the paramagnet first becomes unstable as \(U\) grows, and the critical \(U_c\). Does a unique wavevector exist in each dimension?

## A tempting solution

The wavevector \(2k_F\) joins opposite points of the Fermi surface, and \(F_d\) is singular there in every dimension. It seems to follow that the electrons respond most strongly at \(2k_F\), so that the order has this wavevector for all \(d\). The RPA condition \(UF_d(2k_F)=1\) then gives the critical interaction. With \(N_d\) the density of states per spin at the Fermi energy \(E_F\), the values at \(2k_F\), derived below, are \(\infty\), \(N_2\) and \(N_3/2\). The proposed answers are therefore \(U_c=0\), \(1/N_2\) and \(2/N_3\).

## Where it fails

Compare with \(q\to0\). The quotient in the definition becomes \(-\partial f/\partial\varepsilon\), whose integral over \(\mathbf k\) at \(T=0\) is the density of states. Hence \(F_d(0)=N_d\). In three dimensions this is twice the value at \(2k_F\). At the proposed \(U=2/N_3\) one has \(UF_3(0)=2\), so the uniform instability was passed at half that interaction.

The faulty step is the inference from a singularity to a maximum. A function can have an infinite slope at a point without being largest there. The whole curve is needed.

## The Lindhard function at zero temperature

**Reduction to one Fermi function.** Let \(k_\parallel\) be the component of \(\mathbf k\) along \(\mathbf q\). Then

\[
\varepsilon_{\mathbf k+\mathbf q}-\varepsilon_{\mathbf k}=\frac{\hbar^2}{2m}(q^2+2qk_\parallel)=\frac{\hbar^2q}{m}\Big(k_\parallel+\frac q2\Big).
\]

Remove a thin slab centred on \(k_\parallel=-q/2\) and split the two terms of the numerator. In the second, substitute \(\mathbf k\to-\mathbf k-\mathbf q\). This maps the slab onto itself, turns \(f_{\mathbf k+\mathbf q}\) into \(f_{\mathbf k}\), and reverses the sign of the denominator. The second term thus equals the first, and as the slab shrinks

\[
F_d(q)=2\,P\!\!\int\!\frac{d^dk}{(2\pi)^d}\frac{f_{\mathbf k}}{\varepsilon_{\mathbf k+\mathbf q}-\varepsilon_{\mathbf k}},
\]

with \(P\) the principal value.

**One dimension.** For later use, let the occupied segment be \(-p<k<p\):

\[
F_1(q;p)=\frac{2m}{\hbar^2q}\frac1{2\pi}P\!\!\int_{-p}^{p}\frac{dk}{k+q/2}
=\frac{m}{\pi\hbar^2q}\ln\left|\frac{q+2p}{q-2p}\right| .
\]

The densities of states follow from counting \(\mathbf k\) points and dividing by \(d\varepsilon/dk=\hbar^2k/m\):

\[
N_1=\frac{m}{\pi\hbar^2k_F},\qquad N_2=\frac{m}{2\pi\hbar^2},\qquad N_3=\frac{mk_F}{2\pi^2\hbar^2}.
\]

Write \(x=q/2k_F\) and \(F_d=N_dg_d(x)\). Setting \(p=k_F\) gives

\[
g_1(x)=\frac1{2x}\ln\left|\frac{1+x}{1-x}\right| .
\]

**Two dimensions.** The Fermi disc is a stack of segments along \(\mathbf q\). The segment at transverse wavevector \(k_\perp=k_F\sin\theta\) has \(p=k_F\cos\theta\). Therefore \(F_2=\int(dk_\perp/2\pi)F_1(q;p)\) becomes

\[
g_2(x)=\frac{I(x)}{2\pi x},\qquad
I(x)=\int_{-\pi/2}^{\pi/2}\!\cos\theta\,\ln\left|\frac{x+\cos\theta}{x-\cos\theta}\right|d\theta ,
\]

where the prefactor is \(mk_F/(2\pi^2\hbar^2q)=N_2/(2\pi x)\). Differentiating the logarithm gives a principal-value integral:

\[
I'(x)=-P\!\!\int_{-\pi/2}^{\pi/2}\frac{2\cos^2\theta}{x^2-\cos^2\theta}d\theta
=2\pi-2x^2J,\qquad J=P\!\!\int_{-\pi/2}^{\pi/2}\frac{d\theta}{x^2-\cos^2\theta}.
\]

With \(\tau=\tan\theta\), so that \(\cos^2\theta=1/(1+\tau^2)\) and \(d\theta=d\tau/(1+\tau^2)\),

\[
J=P\!\!\int_{-\infty}^{\infty}\frac{d\tau}{x^2\tau^2+x^2-1}.
\]

For \(x>1\) this is \(\pi/(x\sqrt{x^2-1})\). For \(x<1\), put \(b=\sqrt{1-x^2}\). The antiderivative \((2bx)^{-1}\ln|(x\tau-b)/(x\tau+b)|\) vanishes at both infinities, and its values on the two sides of each pole cancel, so \(J=0\). Since \(I(0)=0\) and \(I\) is continuous at \(x=1\), integration gives \(I=2\pi x\) below and \(I=2\pi(x-\sqrt{x^2-1})\) above:

\[
g_2(x)=\begin{cases}1,&x\le1\\[2pt]1-\sqrt{1-1/x^2},&x>1.\end{cases}
\]

**Three dimensions.** Now the segments fill a sphere, with \(d^2k_\perp=2\pi k_\perp dk_\perp\). From \(p^2=k_F^2-k_\perp^2\) one has \(k_\perp dk_\perp=-p\,dp\). With \(p=k_Fv\),

\[
F_3=\frac1{2\pi}\int_0^{k_F}\!p\,F_1(q;p)\,dp
=\frac{N_3}{2x}\int_0^1v\ln\left|\frac{x+v}{x-v}\right|dv .
\]

Integrate by parts, choosing \((v^2-x^2)/2\) as the antiderivative of \(v\) so that the boundary term is harmless at \(v=x\). The derivative of the logarithm is \(2x/(x^2-v^2)\), so the remaining integral is \(+\int_0^1x\,dv=x\). Hence

\[
g_3(x)=\frac12+\frac{1-x^2}{4x}\ln\left|\frac{1+x}{1-x}\right| .
\]

## The three singularities

Put \(x=1+s\) with \(|s|\ll1\). The logarithm is \(\ln(2/|s|)+O(s)\), while \(1-1/x^2=2s+O(s^2)\) and \((1-x^2)/4x=-s/2+O(s^2)\). To leading order:

- 1D: \(g_1\simeq\frac12\ln(2/|s|)\). The function itself diverges, on both sides.
- 2D: \(g_2=1\) for \(s<0\) and \(g_2\simeq1-\sqrt{2s}\) for \(s>0\). The function is continuous, with a one-sided square-root cusp.
- 3D: \(g_3\simeq\frac12-\frac s2\ln(2/|s|)\). The function is continuous, and its slope tends to \(-\infty\) logarithmically from both sides.

The stacking explains the weakening. A segment at \(k_\perp=k_Fu\) with small \(u\) has \(p\simeq k_F(1-u^2/2)\), so it contributes a singular term proportional to \(-\ln|s+u^2/2|\). Only segments with \(u\) up to about \(\sqrt{|s|}\) feel the singularity, and they occupy a transverse volume of order \(|s|^{(d-1)/2}\). Each added dimension therefore costs half a power of \(|s|\), apart from logarithms.

At \(x=0.99\) and \(1.01\) the computed values are 2.673 and 2.625 in 1D, 1.000 and 0.860 in 2D, and 0.527 and 0.474 in 3D. The last pair shows the point missed by the tempting solution: in 3D the curve runs steeply downhill through \(2k_F\).

## Where each function is largest

For \(x<1\), \(\ln[(1+x)/(1-x)]=2\sum_{n\ge0}x^{2n+1}/(2n+1)\). Thus

\[
g_1(x)=\sum_{n=0}^\infty\frac{x^{2n}}{2n+1}\quad(x<1),\qquad
g_1(x)=\sum_{n=0}^\infty\frac{x^{-2n-2}}{2n+1}\quad(x>1).
\]

The second form uses the fact that the absolute logarithm is unchanged by \(x\to1/x\). The first series rises from 1 without bound and the second falls, so the maximum is at \(2k_F\).

In 2D every \(q\le2k_F\) shares the maximum \(g_2=1\).

In 3D, insert the series for \(x<1\) and collect equal powers:

\[
g_3=\frac12+\frac{1-x^2}2\sum_{n=0}^\infty\frac{x^{2n}}{2n+1}
=1+\frac12\sum_{n=1}^\infty x^{2n}\Big(\frac1{2n+1}-\frac1{2n-1}\Big)
=1-\sum_{n=1}^\infty\frac{x^{2n}}{4n^2-1}.
\]

This falls with \(x\). Under \(x\to1/x\) the factor \((1-x^2)/4x\) changes sign, so \(g_3(x)+g_3(1/x)=1\), and \(g_3\) falls for \(x>1\) too. Its maximum is \(g_3(0)=1\).

## The RPA condition

First, \(F_d\) must be identified as a response. Let a weak potential \(V\cos\mathbf q\cdot\mathbf r\) act on one spin species. First-order perturbation theory multiplies each plane wave by

\[
1+\frac V2\sum_\pm\frac{e^{\pm i\mathbf q\cdot\mathbf r}}{\varepsilon_{\mathbf k}-\varepsilon_{\mathbf k\pm\mathbf q}} .
\]

Its squared modulus contains \(V\cos(\mathbf q\cdot\mathbf r)\sum_\pm(\varepsilon_{\mathbf k}-\varepsilon_{\mathbf k\pm\mathbf q})^{-1}\) to first order. Summed over occupied states, the two signs contribute equally by \(\mathbf k\to-\mathbf k\), and the density amplitude is \(-VF_d(q)\).

Now let \(n_{\uparrow,\downarrow}=n/2\pm M\cos\mathbf q\cdot\mathbf r\), with \(n\) the total density. In mean field, spin up feels \(Un_\downarrow\), whose varying part is \(-UM\cos\mathbf q\cdot\mathbf r\). A magnetic field of amplitude \(B\) adds \(-\mu_BB\cos\mathbf q\cdot\mathbf r\), where the \(g\)-factor is 2 and "up" labels the moment. Self-consistency requires

\[
M=F_d(UM+\mu_BB)\quad\Rightarrow\quad M=\frac{F_d\,\mu_BB}{1-UF_d}.
\]

The magnetization amplitude is \(\mu_B(n_\uparrow-n_\downarrow)\to2\mu_BM\). With \(B=\mu_0H\) for the applied field,

\[
\chi(q)=\frac{2\mu_0\mu_B^2F_d(q)}{1-UF_d(q)},\qquad U_c=\frac1{\max_qF_d(q)} .
\]

As \(U\) grows from zero, the denominator first vanishes where \(F_d\) is largest. At \(T=0\):

- 1D: \(q=2k_F\), \(U_c=0\).
- 2D: \(U_c=1/N_2=2\pi\hbar^2/m\), for all \(q\le2k_F\) together. No unique wavevector exists.
- 3D: \(q=0\), the Stoner instability, with \(U_c=1/N_3=2\pi^2\hbar^2/(mk_F)\).

Since \(n\propto E_F^{d/2}\) and \(dn/dE_F=2N_d\), one has \(N_d=dn/(4E_F)\). Hence \(U_cn/E_F=4/d\) for \(d=2,3\).

The uniform case can be checked through the energy. With \(n_{\uparrow,\downarrow}=n(1\pm\zeta)/2\), the mean-field energy per volume is

\[
\frac{d}{d+2}\frac{nE_F}{2}\Big[(1+\zeta)^{1+2/d}+(1-\zeta)^{1+2/d}\Big]+\frac{Un^2}4(1-\zeta^2).
\]

Its curvature at \(\zeta=0\) is \(2nE_F/d-Un^2/2\), which vanishes at \(Un/E_F=4/d\). In 2D the bracket is \(2+2\zeta^2\), so at \(U_c\) the energy is independent of \(\zeta\) altogether. The linear criterion then says nothing about the size of the polarization. In 3D every higher even power of \(\zeta\) in the bracket has a positive coefficient, so in neither dimension does a uniformly polarized state lie below the paramagnet for \(U<U_c\). More generally, the linear criterion locates only the loss of stability against small amplitudes; finite-amplitude nonuniform states in 2D and 3D are not examined here.

## What temperature changes

Hold the chemical potential at \(E_F\) and let \(t=k_BT/E_F\ll1\). A Fermi function is a superposition of sharp steps at energies \(E\) with weight \(-f'(E)\). As \(F_d\) is linear in \(f\),

\[
F_d(q,T)=\int_0^\infty dE\,[-f'(E)]\,F_d(q,0;E),
\]

where \(E\) replaces the Fermi energy in the last factor. With \(y=(E-E_F)/k_BT\) the weight is \(w(y)=1/[4\cosh^2(y/2)]\).

**A needed average.** Since \(w=-\frac{d}{dy}(e^y+1)^{-1}\), integration by parts and the expansion \((e^y+1)^{-1}=\sum_{n\ge1}(-1)^{n+1}e^{-ny}\) give, for \(a>0\),

\[
\int_0^\infty y^aw\,dy=\Gamma(a+1)\,\eta(a),\qquad \eta(a)=\sum_{n=1}^\infty\frac{(-1)^{n+1}}{n^a}.
\]

Averaging the series with its shifted copy gives \(\eta(a)=\frac12+\frac12\sum_n(-1)^{n+1}[n^{-a}-(n+1)^{-a}]\), which continues to \(a=0\). There \(\eta(0)=\frac12\), and

\[
\eta'(0)=\frac12\sum_{n=1}^\infty(-1)^{n+1}\ln\frac{n+1}n=\frac12\ln\Big(\frac21\cdot\frac23\cdot\frac43\cdot\frac45\cdots\Big)=\frac12\ln\frac\pi2
\]

by the Wallis product. Differentiating \(\langle|y|^a\rangle=2\Gamma(a+1)\eta(a)\) at \(a=0\), with \(\Gamma'(1)=-\gamma\) (Euler's constant), yields \(\langle\ln|y|\rangle=\ln(\pi/2)-\gamma\).

**One dimension.** At \(q=2k_F\), let \(\kappa=\sqrt{E/E_F}\), so that \(\kappa^2-1=ty\). The averaged function is

\[
\frac{N_1}2\ln\frac{\kappa+1}{|\kappa-1|}=\frac{N_1}2\big[2\ln(\kappa+1)-\ln|ty|\big].
\]

Replacing \(\kappa+1\) by 2 leaves an error of order \(t^2\), because the term linear in \(y\) averages to zero. Thus

\[
F_1(2k_F,T)\simeq\frac{N_1}2L,\qquad L=\ln\frac4t-\ln\frac\pi2+\gamma=\ln\frac{8e^\gamma}{\pi t},\qquad U_c\simeq\frac2{N_1L}.
\]

The critical interaction vanishes only logarithmically as \(T\to0\). Conversely, a fixed weak \(U\) defines the mean-field temperature

\[
k_BT^*=\frac{8e^\gamma}\pi E_F\,e^{-2/(N_1U)} .
\]

The thermal maximum is displaced slightly from \(2k_F\). Smearing rounds the logarithm over a width \(t\) in \(x\), giving a curvature of order \(1/t^2\), while the prefactor \(1/x\) supplies a negative slope of order \(L\). The peak therefore moves down by a relative amount of order \(t^2L\).

**Two dimensions.** For each \(E\), the function \(1-\theta(q-2k_E)\sqrt{1-4k_E^2/q^2}\), with \(k_E=\sqrt{2mE}/\hbar\), never rises with \(q\), and it falls once \(q>2k_E\). At \(T>0\) there is weight at all \(E>0\), so \(F_2(q,T)\) falls strictly and \(q=0\) is selected. Its value there is \(N_2f(0)=N_2/(1+e^{-1/t})\). At \(q=2k_F\) the square root is \(\sqrt{1-E/E_F}=\sqrt{-ty}\) for \(E<E_F\), so

\[
1-\frac{F_2(2k_F,T)}{N_2}=\sqrt t\;\Gamma(\tfrac32)\,\eta(\tfrac12)=0.536\sqrt t ,
\]

up to terms exponentially small in \(1/t\). Temperature rounds the edge of the plateau, and the rounding disappears as \(T\to0\). Inside the plateau only the weight at \(E<x^2E_F\) lowers \(F_2\), and that weight is of order \(e^{-(1-x^2)/t}\). The preference for \(q=0\) over other \(q\) well below \(2k_F\) is therefore strict but exponentially small.

**Three dimensions.** For each \(E\) the function falls with \(q\), so the average does too, and \(q=0\) remains the leading wavevector.

These are mean-field statements. By the Mermin–Wagner theorem, which is not derived here, fluctuations prevent magnetic long-range order at \(T>0\) in 1D and 2D for short-range, spin-rotation-invariant interactions. The 1D mean-field \(T^*\) is therefore not a true transition temperature. The 2D and 3D thresholds lie at \(N_dU=1\), which is not weak coupling: with the Born relation \(U=4\pi\hbar^2a/m\) for the scattering length \(a\), the 3D value means \(k_Fa=\pi/2\). RPA omits repeated scattering of an opposite-spin pair, which weakens a contact repulsion; its sum over intermediate states grows with the momentum cutoff \(\Lambda\) as \(\ln\Lambda\) in 2D and as \(\Lambda\) in 3D. The \(U\) in these criteria must be read as an effective interaction, and \(U_c\) as an RPA value only.

## Worked example

Take the free-electron mass and \(k_F=1.0\times10^{10}\) m\(^{-1}\) in each dimension, as model parameters. Then \(E_F=\hbar^2k_F^2/2m=6.104\times10^{-19}\) J, or 3.81 eV.

In 2D, \(N_2=1.304\times10^{37}\) J\(^{-1}\) m\(^{-2}\), so

\[
U_c=\frac1{1.304\times10^{37}}=7.67\times10^{-38}\ \text{J m}^2=0.479\ \text{eV nm}^2 .
\]

In 3D, \(N_3=4.150\times10^{46}\) J\(^{-1}\) m\(^{-3}\), so

\[
U_c=\frac1{4.150\times10^{46}}=2.41\times10^{-47}\ \text{J m}^3=0.150\ \text{eV nm}^3 .
\]

The tempting solution would have doubled the 3D value.

In 1D, \(N_1=2.607\times10^{27}\) J\(^{-1}\) m\(^{-1}\). At 300 K, \(t=6.785\times10^{-3}\), and the thermal sum gives \(F_1(2k_F)/N_1=3.252\), in agreement with \(L/2\). Hence

\[
U_c=\frac1{3.252\times2.607\times10^{27}}=1.18\times10^{-28}\ \text{J m}=0.736\ \text{eV nm}.
\]

At 30 K and 3 K it is 0.544 and 0.431 eV nm: each tenfold lowering of the temperature adds \(\frac12\ln10\) to \(F_1/N_1\). With the chemical potential held at \(E_F\), the 300 K peak lies at \(q/2k_F-1=-1.5\times10^{-4}\), where \(F_1/N_1\) exceeds its value at \(2k_F\) by only 0.0002; at fixed density the shift is \(-1.3\times10^{-4}\). For \(N_1U=0.3\), both the direct solution and the formula give \(T^*\approx255\) K.

The 2D plateau at 300 K has \(F_2(2k_F)/N_2=1-0.536\sqrt{6.785\times10^{-3}}=0.956\). An instability at \(2k_F\) would need an interaction larger by the factor \(1/0.956=1.046\) than the uniform one. This margin belongs to the edge only: \(1-F_2/N_2\) is \(2\times10^{-4}\) at \(x=0.98\), \(4\times10^{-8}\) at \(x=0.95\) and \(6\times10^{-14}\) at \(x=0.9\), so the rest of the plateau remains degenerate for practical purposes.

The numerical check also follows a self-consistent 1D spin-density wave with one harmonic, fixed at \(q=2k_F\), at \(t=0.1\) with the chemical potential held at \(E_F\) above the band bottom, the uniform mean-field shift \(Un/2\) being absorbed into that bottom. Here \(U_c\) means the onset for this wavevector, \(1/F_1(2k_F,T)\), which lies slightly above \(1/\max_qF_1\) because the thermal peak is displaced from \(2k_F\). A small wave neither grows nor decays at this \(U_c\). It dies out at \(0.9\,U_c\), and at \(1.1\,U_c\) it settles at \(M/(n/2)=0.35\), with \(n\) the \(T=0\) density.

## Values computed for the example and the checks

```
kF = 1.000e+10 m^-1
mass = 9.109384e-31 kg
EF = 6.10426e-19 J = 3.8100 eV
EF/kB = 44213.0 K
1D density n = 6.36620e+09 m^-1
1D N per spin = 2.60727e+27 J^-1 m^-1
2D density n = 1.59155e+19 m^-2
2D N per spin = 1.30364e+37 J^-1 m^-2
3D density n = 3.37737e+28 m^-3
3D N per spin = 4.14961e+46 J^-1 m^-3
F/N at T = 0 by quadrature (dimensionless): x, 1D, 2D, 3D
  0.25  1.02165  1.00000  0.97890
  0.50  1.09861  1.00000  0.91198
  0.90  1.63580  1.00000  0.65540
  0.99  2.67339  1.00000  0.52660
  1.01  2.62540  0.85963  0.47361
  1.10  1.38387  0.58340  0.35469
  1.50  0.53648  0.25464  0.16470
  2.00  0.27465  0.13397  0.08802
largest error of T=0 formulas = 1.2e-14 (dimensionless)
largest error of thermal average = 8.7e-12 (dimensionless)
2D U_c = 7.67084e-38 J m^2 = 0.47878 eV nm^2
2D U_c n/EF = 2.00000 (dimensionless)
3D U_c = 2.40987e-47 J m^3 = 0.15041 eV nm^3
3D U_c n/EF = 1.33333 (dimensionless)
1D T = 300 K: t = 6.7853e-03, F(2kF)/N = 3.25245, log law 3.25246
  N U_c = 0.30746, U_c = 1.1792e-28 J m = 0.73603 eV nm
1D T = 30 K: t = 6.7853e-04, F(2kF)/N = 4.40375, log law 4.40375
  N U_c = 0.22708, U_c = 8.7094e-29 J m = 0.54360 eV nm
1D T = 3 K: t = 6.7853e-05, F(2kF)/N = 5.55504, log law 5.55504
  N U_c = 0.18002, U_c = 6.9044e-29 J m = 0.43094 eV nm
1D 300 K peak: q/2kF - 1 = -1.487e-04, F/N = 3.25265
1D N U = 0.3: mean-field T* = 255.19 K, formula 255.20 K
2D coefficient of sqrt(t) = 0.53608 (dimensionless)
2D 300 K: F/N at q/2kF = 0.001: 1.00000, at 1: 0.95584
1D wave test at t = 0.1: growth factor at U_c = 1.000000
  final M/(n/2) at 0.9 U_c = 0.0e+00, at 1.1 U_c = 0.3493
```
